# Ion reference potentials and the bromide adsorption curve on Ag(100)

Q: The hydrogen electrode lets me replace a proton and an electron by half a hydrogen molecule. Bromide contains no proton. Why should the same device help?

A: The device needs an ion in equilibrium with a neutral substance, and a potential at which that equilibrium holds. Hydrogen is one case. Let $U$ be the electrode potential against the standard hydrogen electrode (SHE), $e>0$ the elementary charge and $\mu_e$ the electrochemical potential of electrons in the electrode. A more positive electrode holds its electrons at lower energy:

$$\mu_e=\mu_e^{\rm SHE}-eU .$$

At the SHE, $\mathrm{H^+}+e^-\rightleftharpoons\frac12\mathrm{H_2}$ is in equilibrium with all activities equal to one. If the solution has inner potential $\phi$, the proton carries the electrostatic energy $e\phi$, so

$$\mu_e^{\rm SHE}=\tfrac12\mu(\mathrm{H_2})-\mu^\circ(\mathrm{H^+})-e\phi .$$

Now take an ion $X^q$ with signed charge number $q$ and activity $a$ in the same solution:

$$\mu(X^q)=\mu^\circ(X^q)+kT\ln a+qe\phi .$$

Its equilibrium with the element is $X^q+qe^-\rightleftharpoons X$. For negative $q$ this means that electrons stand on the other side.

Q: The inner potential and the solvation free energy in $\mu^\circ(X^q)$ are both awkward to compute. Where do they go?

A: They are contained in the standard potential $U_X^\circ$, defined as the value of $U$ at which the couple is in equilibrium with $a=1$:

$$\mu^\circ(X^q)+qe\phi+q\left(\mu_e^{\rm SHE}-eU_X^\circ\right)=\mu_X .$$

Here $\mu_X$ is the chemical potential of the element in its reference state, per atom. At any other $U$ and $a$, the ion together with $q$ electrons has

$$\mu(X^q)+q\mu_e=\mu^\circ(X^q)+qe\phi+kT\ln a+q\left(\mu_e^{\rm SHE}-eU\right).$$

Subtracting the previous line removes $\mu^\circ(X^q)$, $\mu_e^{\rm SHE}$ and $\phi$:

$$\mu(X^q)+q\mu_e=\mu_X-qe(U-U_X^\circ)+kT\ln a. \tag{1}$$

The potential $\phi$ also drops out of $U_X^\circ$ itself, because $qe\phi$ from the ion cancels $-qe\phi$ from $q\mu_e^{\rm SHE}$. This requires both couples to be referred to the same solution, with no uncorrected liquid-junction potential.

For the proton, $q=1$ and $U^\circ=0$, and (1) is the hydrogen relation again.

Q: Show me the signs for a metal cation and for bromide.

A: For adsorption, $X^q+qe^-+*\to X^*$, where $*$ is an empty site. Let $G_X$ be the free energy of taking $X$ from its element to the site. Subtracting (1) from the free energy of the product gives

$$\Delta G=G_X+qe(U-U_X^\circ)-kT\ln a .$$

For a metal cation $q>0$, so a lower potential favours deposition. Setting $\Delta G=0$ gives

$$U=U_X^\circ-\frac{G_X}{qe}+\frac{kT}{qe}\ln a .$$

If the foreign surface binds the metal more strongly than its own bulk does, $G_X<0$, and this potential lies above the bulk potential at the same activity. The metal can then adsorb where its bulk would dissolve.

For bromide $q=-1$, the reaction is $\mathrm{Br^-}+*\to\mathrm{Br^*}+e^-$, and

$$\Delta G_0=G-e(U-U_{\rm Br}^\circ)-kT\ln a . \tag{2}$$

A higher potential and a higher bromide activity both favour adsorption. The subscript 0 means that the surface is otherwise empty. $G$ is measured from $\frac12\mathrm{Br_2}$(l); it includes vibrations and the displacement of water, but not the entropy of choosing among sites.

Q: Suppose I calculate the adsorption energy from gaseous bromine. May I still use the liquid standard potential?

A: Only after converting the reference. Liquid and vapour have equal chemical potentials at the vapour pressure $p_{\rm v}$, so for an ideal vapour

$$\mu(\mathrm{Br_2,l})=\mu^\circ(\mathrm{Br_2,g})+kT\ln(p_{\rm v}/p^\circ),$$

where $p^\circ$ is the standard pressure. Half of this is the $\mu_X$ that belongs with the liquid couple.

Q: Before you build a coverage curve, how do I know that silver does not simply turn into silver bromide?

A: Equation (1) gives that limit too. For $\mathrm{Ag}+\mathrm{Br^-}\to\mathrm{AgBr}+e^-$, with formation free energy $\Delta G_{\rm f}$ from silver and $\frac12\mathrm{Br_2}$(l), equilibrium requires

$$0=\Delta G_{\rm f}-e(U-U_{\rm Br}^\circ)-kT\ln a,$$

$$U_{\rm AgBr}=U_{\rm Br}^\circ+\frac{\Delta G_{\rm f}}e-\frac{kT}e\ln a .$$

I use rough measured sizes: $U_{\rm Br}^\circ=1.1$ V and $\Delta G_{\rm f}=-1.0$ eV. At 298.15 K, $kT=0.02569$ eV, and for $a=0.1$ the term $-kT\ln a$ is $0.059$ eV. Hence

$$U_{\rm AgBr}=1.1-1.0+0.059\approx0.16\ \text{V}.$$

The inputs leave this uncertain by about a tenth of a volt.

Q: You used the anion. Does the silver cation tell the same story?

A: It must, because both routes describe one equilibrium. Add (1) for $\mathrm{Ag^+}$ and for $\mathrm{Br^-}$, and set the sum equal to $\mu_{\rm AgBr}=\mu_{\rm Ag}+\mu_{\rm Br}+\Delta G_{\rm f}$. The terms in $U$ cancel, since dissolving the salt transfers no net electron:

$$kT\ln K_{\rm sp}=\Delta G_{\rm f}+e(U_{\rm Br}^\circ-U_{\rm Ag}^\circ),\qquad K_{\rm sp}=a_{\rm Ag^+}a .$$

With the rough value $U_{\rm Ag}^\circ=0.80$ V, the right side is $-1.0+1.1-0.80=-0.70$ eV. This gives $K_{\rm sp}\approx1.5\times10^{-12}$, uncertain by a factor of about 50 for an error of 0.1 eV in the inputs, and $a_{\rm Ag^+}\approx1.5\times10^{-11}$. Silver metal is in equilibrium with that activity at

$$U=U_{\rm Ag}^\circ+\frac{kT}{e}\ln a_{\rm Ag^+}=0.80-0.70+0.059\approx0.16\ \text{V},$$

as before.

Q: Now the coverage. Why not put $\Delta G_0$ into a Langmuir isotherm?

A: Langmuir's counting lets every site fill independently. On Ag(100) bromide occupies the fourfold hollows, which form a square lattice with one site per surface silver atom. Neighbouring hollows are roughly 2.9 Å apart, while a bromide ion is roughly 3.9 Å across. I therefore forbid two bromides on nearest-neighbour sites. The densest allowed layer fills one of the two checkerboard sublattices. It is called c(2×2) and has coverage $\theta=\frac12$, with $\theta$ counted per surface silver atom.

The repulsion beyond nearest neighbours I treat in mean field: $N$ bromides on $M$ sites have the extra energy $wN^2/(2M)$, with $w>0$. This ignores the dependence of the long-range energy on the arrangement.

Q: How does that become an equation for the potential?

A: Let $g(N)$ be the number of allowed arrangements of $N$ bromides. The grand partition function is

$$\Xi=\sum_N g(N)\exp\left[-\frac{N\Delta G_0+wN^2/(2M)}{kT}\right].$$

For large $M$ write $g(N)\simeq e^{Ms(\theta)}$ with $\theta=N/M$. The exponent per site is

$$s(\theta)-\frac{\theta\Delta G_0+w\theta^2/2}{kT},$$

and its maximum fixes the coverage:

$$s'(\theta)=\frac{\Delta G_0+w\theta}{kT}. \tag{3}$$

The entropy $s$ is concave: two large patches at coverages $\theta_1$ and $\theta_2$, separated by an empty seam of negligible area, form allowed arrangements at the mean coverage, so $s$ at the mean is at least the mean of $s(\theta_1)$ and $s(\theta_2)$. With $w>0$ the exponent is strictly concave, so there is one maximum.

Compare this with particles that have the exclusion alone, at activity $\zeta$. Their sum is $\sum_N g(N)\zeta^N$, and its largest term obeys $s'(\theta)+\ln\zeta=0$. This defines $\zeta(\theta)$, and (3) becomes

$$kT\ln\zeta(\theta)=-\Delta G_0-w\theta .$$

Insert (2) and solve for the potential:

$$eU=eU_{\rm Br}^\circ+G+w\theta-kT\ln a+kT\ln\zeta(\theta). \tag{4}$$

This is the coverage curve on the standard scale, written as potential against coverage.

Q: The difficulty has been moved into $\zeta(\theta)$. Can you say anything about it without a computer?

A: Both ends of the curve can be found by counting. One particle has $M$ positions. A second cannot use the first one's site or its four neighbours, so there are $M(M-5)/2$ pairs. To second order in $\zeta$,

$$\ln\Xi=M\zeta+\left[\frac{M(M-5)}2-\frac{M^2}2\right]\zeta^2=M\left(\zeta-\tfrac52\zeta^2\right).$$

Then $\theta=M^{-1}\zeta\,\partial\ln\Xi/\partial\zeta=\zeta-5\zeta^2$, and inversion gives

$$\zeta=\theta+5\theta^2+\dots$$

Langmuir's $\zeta=\theta/(1-\theta)=\theta+\theta^2+\dots$ blocks one site per particle instead of five.

Near saturation, start from a full sublattice. Removing one bromide costs a factor $1/\zeta$. A particle can enter the other sublattice only after its four neighbours have gone, which costs $\zeta^{-3}$ in total. To leading order, then, the $M/2$ sites of the full sublattice act independently, each empty with probability $1/(1+\zeta)$:

$$\tfrac12-\theta\simeq\frac1{2(1+\zeta)} .$$

Q: And between the two ends?

A: I cut the lattice into strips of even width $L$, periodic across the width. Let $s$ and $t$ label allowed occupations of a row, with $n_s$ and $n_t$ particles. Define

$$T_{st}=\zeta^{(n_s+n_t)/2}$$

if rows $s$ and $t$ can be neighbours, and $T_{st}=0$ otherwise. Each row meets two matrix factors, so it receives $\zeta^{n_s}$ in total. For $R$ rows closed into a ring, $\Xi={\rm Tr}\,T^R$, and for large $R$ the largest eigenvalue $\lambda_1$ gives $\ln\Xi/(LR)=\ln\lambda_1/L$. Therefore

$$\theta=\frac1L\frac{\partial\ln\lambda_1}{\partial\ln\zeta}.$$

Let $n$ be the diagonal matrix of the $n_s$, and $v$ the normalized eigenvector of $\lambda_1$. Since $\partial T/\partial\ln\zeta=\frac12(nT+Tn)$ and $T$ is symmetric,

$$\frac{\partial\lambda_1}{\partial\ln\zeta}=\tfrac12v^{\rm T}(nT+Tn)v=\lambda_1v^{\rm T}nv,$$

$$\theta=\frac1L\sum_s v_s^2n_s .$$

Numerical diagonalization gives $\theta(\zeta)$, and a root search then solves (4) for $\theta$ at each chosen $U$.

Q: Give me numbers, and tell me which of them belong to silver.

A: The bromine potential is the rough measured one. For the surface I choose round model parameters, $G=-1.8$ eV and $w=0.3$ eV; they are not computed or measured properties of Ag(100). With $a=0.1$ and $L=12$, the result is:

| $U$ (V, SHE) | $\theta$ | $\theta$ without exclusion |
|---:|---:|---:|
| −0.80 | 0.002 | 0.002 |
| −0.70 | 0.046 | 0.052 |
| −0.60 | 0.183 | 0.237 |
| −0.50 | 0.360 | 0.477 |
| −0.40 | 0.488 | 0.721 |
| −0.30 | 0.500 | 0.923 |

The last column uses $\zeta=\theta/(1-\theta)$ with the same $G$ and $w$. The columns approach each other as the layer becomes sparse, as the expansions require: they agree to the digits shown at −0.80 V, but no longer at −0.70 V. At −0.30 V the independent sites are more than nine tenths full, a layer that the exclusion forbids. The whole rise lies below the AgBr limit of about 0.16 V. Widening the strip from 10 to 12 sites changes the coverage by at most $2\times10^{-4}$ at the tabulated potentials. Between them, near −0.48 V where the layer has just ordered, the change reaches about $6\times10^{-4}$, and widening from 12 to 16 sites adds about $7\times10^{-4}$, so the third digit is uncertain there.

The saturation formula lets you follow one entry by hand. At −0.40 V, (4) gives

$$kT\ln\zeta=-0.40-1.1+1.8-0.059-0.3\times0.488=0.095\ \text{eV}.$$

Thus $\zeta\approx40$ and $\theta\approx0.5-1/82\approx0.488$.

Q: Why is the rise spread over some three tenths of a volt?

A: Differentiate (4) at fixed $a$:

$$e\frac{dU}{d\theta}=w+kT\frac{d\ln\zeta}{d\theta}.$$

The second term is not negative, because $s$ is concave. The repulsion alone therefore spreads the filling from 0 to $\frac12$ over $w/(2e)=0.15$ V. The entropy of the layer adds the rest.

Q: You called the full layer c(2×2). Does the order appear only when the layer is full?

A: No, it appears earlier. In a sparse layer both sublattices are equally occupied. Beyond a critical activity $\zeta_c$, one of them is preferred throughout a large surface.

On a strip this shows in the most negative eigenvalue $\lambda_-$, which belongs to correlations that alternate from row to row. They decay over the length $\xi=1/\ln(\lambda_1/|\lambda_-|)$, in rows. In the disordered phase $\xi$ stays finite as $L$ grows, so $L/\xi$ increases. In the ordered phase $\xi$ grows faster than $L$, and $L/\xi$ decreases. Curves of $L/\xi$ for two widths therefore cross near $\zeta_c$.

Widths 8 and 10 cross at $\zeta=3.806$, and widths 10 and 12 at 3.801. I take $\zeta_c\approx3.80$, where the strip gives $\theta_c\approx0.368$. At the second crossing $L/\xi=0.780$. For comparison, conformal field theory gives $\pi/4\approx0.785$ for a continuous transition of the two-dimensional Ising class.

Q: Surely the long-range repulsion moves the critical coverage.

A: Not in this model. The energy $wN^2/(2M)$ is the same for all arrangements with the same $N$, so at fixed coverage it cannot favour one over another. It does move the potential at which that coverage is reached. From (4),

$$U_c=1.1-1.8+0.1104+0.0592+0.0343\approx-0.496\ \text{V},$$

where $0.1104$ eV is $w\theta_c$ and $0.0343$ eV is $kT\ln\zeta_c$. I keep the extra digits only for the arithmetic and for a comparison below. An error in $U_{\rm Br}^\circ$ or $G$ shifts the whole curve rigidly, so the rough standard potential does not support millivolt accuracy. A repulsion that depended on the arrangement could change $\theta_c$ as well.

Q: If I change the pH, must I redraw the curve?

A: Not on the standard scale, provided that $G$ and $a$ stay the same and no hydroxide or hydrogen competes for the sites. Equation (4) contains no proton activity. The reversible hydrogen electrode (RHE), in contrast, has its zero at $U=(kT/e)\ln a_{\rm H^+}$, so

$$U_{\rm RHE}=U+\frac{kT\ln10}{e}\,{\rm pH},$$

which is 59 mV per pH unit at this temperature. On that scale the same curve appears to move.

The hydrogen line also gives a warning. It passes through −0.496 V at pH $0.496/0.0592\approx8.4$. Below that pH, hydrogen evolution from water is thermodynamically allowed at the ordering potential, for hydrogen at standard pressure. The adsorption curve then needs hydrogen evolution slow enough to leave the bromide equilibrium undisturbed.

Q: One more objection. You took $G$ for an uncharged surface, but an electrode held at $U$ is generally charged.

A: That is a correction which (4) omits. Equation (1) remains valid, but the free energy of the surface changes. Let $Q$ be the electrode charge per site and $C$ a constant capacitance per site. Suppose that the potential of zero charge depends on coverage as $U_z=U_{z0}+s_z\theta$. At fixed potential the charging part of the free energy is

$$\omega=QU_z+\frac{Q^2}{2C}-QU .$$

Minimizing over $Q$ gives $Q=C(U-U_z)$ and $\omega=-\frac12C(U-U_z)^2$. Adding bromide changes $U_z$, so the adsorption free energy gains

$$\frac{\partial\omega}{\partial\theta}=Cs_z(U-U_z).$$

With $\kappa=Cs_z/e$, the condition for $\zeta$ becomes

$$kT\ln\zeta=-\Delta G_0-w\theta-e\kappa(U-U_z).$$

Inserting (2) and collecting the terms in $U$ gives

$$(1-\kappa)eU=eU_{\rm Br}^\circ+G+w\theta-kT\ln a+kT\ln\zeta-e\kappa U_z. \tag{5}$$

The correction vanishes at $U=U_z$. The charging term also adds $-Cs_z^2$ to the curvature that $w$ supplies, so $w>Cs_z^2$ is enough to keep the solution unique.

Q: Is it large?

A: Take the model values $C=0.1\,e$/V, $s_z=1.0$ V and $U_{z0}=-1.0$ V. Then $\kappa=0.1$, and $Cs_z^2=0.1$ eV is smaller than $w$. The charging energy depends on coverage and potential but not on the arrangement, so $\theta_c$ is unchanged and $U_z=-1.0+0.368=-0.632$ V there. The right side of (5), divided by $e$, is the neutral result minus $\kappa U_z$:

$$U_c=\frac{-0.496+0.1\times0.632}{0.9}\approx-0.481\ \text{V}.$$

The ordering potential rises by 15 mV. Subtracting the neutral result from (5) shows that the shift is $\kappa(U_c^{\rm neutral}-U_z)/(1-\kappa)=0.1\times0.136/0.9$ V. It is small because the chosen $U_{z0}$ places the neutral ordering potential only 0.136 V above $U_z$. Its size and sign follow that choice: with $U_{z0}=-0.62$ V, close to the measured zero-charge potential of bare Ag(100), $U_z=-0.252$ V at $\theta_c$ and the shift is $0.1\times(-0.244)/0.9\approx-27$ mV, of opposite sign. For either choice of $U_{z0}$, an error of 0.1 V in $U_{\rm Br}^\circ$, or of 0.1 eV in $G$, would change the shift by about 11 mV.

The response to concentration changes as well. At fixed coverage (5) gives

$$\frac{\partial U}{\partial\ln a}=-\frac{kT}{e(1-\kappa)} .$$

A tenfold increase in bromide activity moves the curve by $-59.16/0.9=-65.7$ mV instead of −59.2 mV.

Q: Then a bromide no longer delivers one whole electron?

A: It still brings one, but the external circuit does not receive all of it. At fixed $U$, $Q=C(U-U_z)$ gives $\partial Q/\partial\theta=-Cs_z=-\kappa e$. The electrode keeps $\kappa$ of an electron per adsorbed bromide, and $1-\kappa=0.90$ flows out. This is a charge balance of the whole interface; it does not measure the charge on the adsorbed atom. The same factor sets the concentration shift, so in this model the measured charge and the measured shift must agree. If $C$ is constant but $U_z$ is a curved function of coverage, (5) still holds, with the local slope $dU_z/d\theta$ in place of $s_z$ in $\kappa$. If $C$ itself varies with potential or coverage, the charging term in the condition for $\zeta$ must be derived anew from the actual charging free energy.
